# Why silica's refractive index rises on heating although its density falls: a program that tests the result

```python
"""Why the refractive index of a silica-like glass rises on heating.

Result under test, at constant pressure:
    dn/dT = A [phi_V - (1 - Lam) beta],  A = (n^2-1)(n^2+2)/(6n)
n: refractive index; beta: volume expansion coefficient (1/K);
phi_V: d ln(polarizability)/dT at fixed volume (1/K);
Lam: d ln(polarizability)/d ln(volume) at fixed temperature.
Model: each unit has excitation energy E(q) = E_S (V/V0)^(-G) - KAPPA q^2,
q being a dimensionless harmonic coordinate with <q^2> = n_B + 1/2.
All parameters are round model values in the rough regime of fused silica.
"""
from functools import lru_cache
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

T0 = 300.0              # K
WAVELENGTH = 633.0      # nm
DENSITY = 22.0          # formula units per nm^3
STRENGTH = 6.0          # effective electrons per formula unit
E_S = 15.0              # eV, bare excitation energy at q = 0
G = 0.175               # volume exponent of the excitation energy
KAPPA = 0.10            # eV, vibrational lowering per q^2
PHONON = 0.050          # eV
BETA = 1.65e-6          # 1/K, volume expansion
K_B = const.k / const.e
PHOTON = const.h * const.c / (const.e * WAVELENGTH * 1e-9)
# hbar^2 e^2/(eps0 m) expressed in eV^2 nm^3
PLASMA_UNIT = const.hbar**2 / (const.epsilon_0 * const.m_e) * 1e27
K_LOCAL = STRENGTH * DENSITY * PLASMA_UNIT / 3.0     # eV^2

Q = np.linspace(-9.0, 9.0, 1801)


@lru_cache(maxsize=None)
def thermal_weights(temp):
    """Position distribution from an explicit sum over oscillator states."""
    previous = np.zeros_like(Q)
    state = np.pi**-0.25 * np.exp(-Q**2 / 2)
    weights = np.zeros_like(Q)
    for level in range(60):
        weights += np.exp(-level * PHONON / (K_B * temp)) * state**2
        following = (np.sqrt(2 / (level + 1)) * Q * state
                     - np.sqrt(level / (level + 1)) * previous)
        previous, state = state, following
    return weights / weights.sum()


def response_moments(temp, ln_vol, kappa=KAPPA):
    """Mean and relative variance of 1/(E^2 - photon^2)."""
    energy = E_S * np.exp(-G * ln_vol) - kappa * Q**2
    response = 1.0 / (energy**2 - PHOTON**2)
    weights = thermal_weights(temp)
    mean = weights @ response
    return mean, weights @ (response / mean - 1.0)**2


def index(temp, ln_vol, kappa=KAPPA, local_factor=1 / 3):
    """Index; local_factor is the coefficient of P/eps0 in the local field."""
    mean, _ = response_moments(temp, ln_vol, kappa)
    chi_bare = 3 * K_LOCAL * np.exp(-ln_vol) * mean
    return np.sqrt(1 + chi_bare / (1 - local_factor * chi_bare))


def slope(beta, **options):
    """Numerical dn/dT at T0 with the volume following the temperature."""
    return (index(T0 + 1, beta, **options)
            - index(T0 - 1, -beta, **options)) / 2


# Local field at a site of a simple cubic stack of perpendicular dipoles.
# The discrete sum is completed by the continuum outside a large disc.
radius = 150
grid = np.arange(-radius, radius + 1)
gx, gy = np.meshgrid(grid, grid)
planar2 = gx**2 + gy**2
lattice_field = 0.0
for height in range(-3, 4):
    chosen = (planar2 <= radius**2) & (planar2 + height**2 > 0)
    dist2 = (planar2[chosen] + height**2).astype(float)
    lattice_field += np.sum(3 * height**2 / dist2**2.5 - 1 / dist2**1.5)
    lattice_field -= 2 * np.pi * radius**2 / (radius**2 + height**2)**1.5
lorentz_factor = 1 + lattice_field / (4 * np.pi)
assert abs(lorentz_factor - 1 / 3) < 1e-4

# Derived quantities
occupation = 1 / np.expm1(PHONON / (K_B * T0))
q2_mean = occupation + 0.5
occupation_rate = occupation * (occupation + 1) * PHONON / (K_B * T0**2)
assert abs(thermal_weights(T0) @ Q**2 - q2_mean) < 1e-8
rate_numeric = (thermal_weights(T0 + 1) - thermal_weights(T0 - 1)) @ Q**2 / 2
assert abs(rate_numeric / occupation_rate - 1) < 1e-3
E_mean = E_S - KAPPA * q2_mean
D = E_mean**2 - PHOTON**2
redshift = KAPPA * occupation_rate
phi_v = 2 * E_mean * redshift / D
lam = 2 * E_mean * E_S * G / D
variance_rate = 4 * KAPPA**2 * q2_mean * occupation_rate
phi_spread = variance_rate * (4 * E_mean**2 / D**2 - 1 / D)
n0 = index(T0, 0.0)
A = (n0**2 - 1) * (n0**2 + 2) / (6 * n0)
lead_formula = A * (phi_v - (1 - lam) * BETA)
full_formula = lead_formula + A * phi_spread

# Full numerical slope and its separation into two physical processes
total = slope(BETA)
heating = slope(0.0)
step = 1e-4
density_slope = -(index(T0, step) - index(T0, -step)) / (2 * step)
expansion = -density_slope * BETA
# Tolerance covers third and higher moments of the excitation energy.
assert abs(total / full_formula - 1) < 3e-3
assert abs(heating / (A * (phi_v + phi_spread)) - 1) < 3e-3
assert abs(density_slope / (A * (1 - lam)) - 1) < 3e-3
assert abs((heating + expansion) / total - 1) < 1e-4
assert total > 0 > expansion and heating > abs(expansion)

# Sign reversal, with and without the local field
beta_critical = (phi_v + phi_spread) / (1 - lam)
for factor in (1 / 3, 0.0):
    assert slope(0.98 * beta_critical, local_factor=factor) > 0
    assert slope(1.02 * beta_critical, local_factor=factor) < 0
no_local_slope = slope(BETA, local_factor=0.0)
BETA_POLYMER = 2e-4
polymer_slope = slope(BETA_POLYMER)
assert polymer_slope < 0

# Smallest redshift that makes the index rise
redshift_threshold = (1 - lam) * BETA * D / (2 * E_mean)
kappa_threshold = redshift_threshold / occupation_rate
assert slope(BETA, kappa=1.05 * kappa_threshold) > 0
assert slope(BETA, kappa=0.95 * kappa_threshold) < 0


def resonance(temp, ln_vol):
    """Pole of the dielectric function for the mean excitation energy."""
    q2 = thermal_weights(temp) @ Q**2
    energy = E_S * np.exp(-G * ln_vol) - KAPPA * q2
    return brentq(lambda w: energy**2 - w**2 - K_LOCAL * np.exp(-ln_vol),
                  1.0, energy, xtol=1e-13)


E_res = resonance(T0, 0.0)
res_rate = (resonance(T0 + 1, BETA) - resonance(T0 - 1, -BETA)) / 2
dilution_shift = K_LOCAL * BETA / (2 * E_res)
res_formula = (-E_mean * (redshift + G * E_S * BETA) / E_res
               + dilution_shift)
assert abs(res_rate / res_formula - 1) < 1e-3

# Larger temperature interval, with constant beta
T_HOT = 700.0
change_full = index(T_HOT, BETA * (T_HOT - T0)) - n0
change_linear = total * (T_HOT - T0)

# Film clamped to silicon: laterally fixed to the substrate, free normal
EXP_SUB, POISSON = 2.6e-6, 0.17
exp_film = BETA / 3
normal = exp_film + 2 * POISSON / (1 - POISSON) * (exp_film - EXP_SUB)
lame = POISSON / ((1 + POISSON) * (1 - 2 * POISSON))
shear = 1 / (2 * (1 + POISSON))
# Unknowns: lateral stress, normal elastic strain (unit Young modulus)
stiff = np.array([[1.0, -lame], [0.0, lame + 2 * shear]])
mismatch = EXP_SUB - exp_film
load = np.array([2 * (lame + shear) * mismatch, -2 * lame * mismatch])
stress, normal_elastic = np.linalg.solve(stiff, load)
assert abs(normal - exp_film - normal_elastic) < 1e-15
beta_film = 2 * EXP_SUB + normal
film_slope = slope(beta_film)
P_DIFF = 0.15           # rough photoelastic difference p12 - p11
film_te = n0**3 / 2 * P_DIFF * (EXP_SUB - beta_film / 3)
film_tm = n0**3 / 2 * P_DIFF * (normal - beta_film / 3)
assert film_slope > 0 and film_slope + film_tm > 0

# Lattice term, air reference, and disorder of the local field
LATTICE_STRENGTH, LATTICE_ENERGY, LATTICE_DRIFT = 0.9, 0.125, 1e-4
lattice_eps = (LATTICE_STRENGTH * LATTICE_ENERGY**2
               / (LATTICE_ENERGY**2 - PHOTON**2))
lattice_slope = abs(lattice_eps) * LATTICE_DRIFT / (2 * n0)
AIR_EXCESS = 2.7e-4     # rough n-1 of air at T0
air_slope = n0 * AIR_EXCESS / T0
cube = np.arange(-10, 11)
cx, cy, cz = np.meshgrid(cube, cube, cube)
r2 = (cx**2 + cy**2 + cz**2).astype(float).ravel()
coupling_sum = 2 * np.sum(r2[r2 > 0]**-3)
L0 = (n0**2 - 1) / (n0**2 + 2)
coupling = (3 * L0 / (4 * np.pi))**2 * coupling_sum
spread_rate = (response_moments(T0 + 1, 0.0)[1]
               - response_moments(T0 - 1, 0.0)[1]) / 2
disorder_slope = A * coupling * spread_rate
assert max(lattice_slope, air_slope, disorder_slope) < total


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", T0, "K")
show("Wavelength", WAVELENGTH, "nm")
show("Photon energy", PHOTON, "eV")
show("Formula-unit density", DENSITY, "nm^-3")
show("Effective electrons per unit", STRENGTH)
show("Bare excitation energy E_s", E_S, "eV")
show("Volume exponent g", G)
show("Vibrational coupling kappa", KAPPA, "eV")
show("Vibrational quantum", PHONON * 1e3, "meV")
show("Volume expansion beta", BETA, "1/K")
show("Lorentz factor from lattice sum", lorentz_factor, "", 5)
show("K = N f e^2 hbar^2/(3 eps0 m)", K_LOCAL, "eV^2")
show("Vibrational occupation n_B", occupation)
show("dn_B/dT", occupation_rate, "1/K")
show("Mean bare excitation energy E", E_mean, "eV", 5)
show("D = E^2 - w^2", D, "eV^2", 5)
show("Redshift rate at fixed volume", redshift * 1e3, "meV/K")
show("Threshold redshift rate", redshift_threshold * 1e3, "meV/K")
show("phi_V, leading term", phi_v, "1/K")
show("phi_V, added by energy spread", phi_spread, "1/K")
show("Lam", lam)
show("(1-Lam) beta", (1 - lam) * BETA, "1/K")
show("L = (n^2-1)/(n^2+2)", L0)
show("Refractive index n", n0, "", 6)
show("Prefactor A", A)
show("dn/dT, leading formula", lead_formula, "1/K")
show("dn/dT, formula with spread", full_formula, "1/K")
show("dn/dT, full numerical model", total, "1/K")
show("Part from heating at fixed volume", heating, "1/K")
show("Part from expansion at fixed T", expansion, "1/K")
show("Pure dilution part -A beta", -A * BETA, "1/K")
show("Expansion-induced polarizability part", A * lam * BETA, "1/K")
show("Heating/expansion magnitude ratio", heating / abs(expansion))
show("Critical volume expansion", beta_critical, "1/K")
show("dn/dT without local field", no_local_slope, "1/K")
show("Polymer-like expansion", BETA_POLYMER, "1/K")
show("dn/dT with that expansion", polymer_slope, "1/K")
show("Dielectric resonance E_r", E_res, "eV", 5)
show("Resonance shift rate", res_rate * 1e3, "meV/K")
show("Dilution part of resonance shift", dilution_shift * 1e3, "meV/K")
show("Upper temperature", T_HOT, "K")
show("Index change to upper temperature", change_full)
show("Same by linear extrapolation", change_linear)
show("Substrate linear expansion", EXP_SUB, "1/K")
show("Film Poisson ratio", POISSON)
show("Clamped-film volume expansion", beta_film, "1/K")
show("Clamped-film dn/dT, isotropic part", film_slope, "1/K")
show("Photoelastic difference p12-p11", P_DIFF)
show("Film correction, in-plane field", film_te, "1/K")
show("Film correction, normal field", film_tm, "1/K")
show("Lattice part of permittivity", lattice_eps)
show("Assumed relative lattice drift", LATTICE_DRIFT, "1/K")
show("Lattice effect on dn/dT, magnitude", lattice_slope, "1/K")
show("Air n-1", AIR_EXCESS)
show("Added slope if relative to air", air_slope, "1/K")
show("Local-field disorder effect", disorder_slope, "1/K")
print("verified")
```

Running it gives:

```
Temperature: 300 K
Wavelength: 633 nm
Photon energy: 1.959 eV
Formula-unit density: 22 nm^-3
Effective electrons per unit: 6
Bare excitation energy E_s: 15 eV
Volume exponent g: 0.175
Vibrational coupling kappa: 0.1 eV
Vibrational quantum: 50 meV
Volume expansion beta: 1.65e-06 1/K
Lorentz factor from lattice sum: 0.33333
K = N f e^2 hbar^2/(3 eps0 m): 60.67 eV^2
Vibrational occupation n_B: 0.169
dn_B/dT: 0.001274 1/K
Mean bare excitation energy E: 14.933 eV
D = E^2 - w^2: 219.16 eV^2
Redshift rate at fixed volume: 0.1274 meV/K
Threshold redshift rate: 0.007777 meV/K
phi_V, leading term: 1.736e-05 1/K
phi_V, added by energy spread: 4.774e-07 1/K
Lam: 0.3577
(1-Lam) beta: 1.06e-06 1/K
L = (n^2-1)/(n^2+2): 0.2769
Refractive index n: 1.4658
Prefactor A: 0.5418
dn/dT, leading formula: 8.829e-06 1/K
dn/dT, formula with spread: 9.087e-06 1/K
dn/dT, full numerical model: 9.099e-06 1/K
Part from heating at fixed volume: 9.673e-06 1/K
Part from expansion at fixed T: -5.741e-07 1/K
Pure dilution part -A beta: -8.94e-07 1/K
Expansion-induced polarizability part: 3.198e-07 1/K
Heating/expansion magnitude ratio: 16.85
Critical volume expansion: 2.776e-05 1/K
dn/dT without local field: 5.155e-06 1/K
Polymer-like expansion: 0.0002 1/K
dn/dT with that expansion: -5.992e-05 1/K
Dielectric resonance E_r: 12.741 eV
Resonance shift rate: -0.1504 meV/K
Dilution part of resonance shift: 0.003928 meV/K
Upper temperature: 700 K
Index change to upper temperature: 0.00447
Same by linear extrapolation: 0.003639
Substrate linear expansion: 2.6e-06 1/K
Film Poisson ratio: 0.17
Clamped-film volume expansion: 4.91e-06 1/K
Clamped-film dn/dT, isotropic part: 7.964e-06 1/K
Photoelastic difference p12-p11: 0.15
Film correction, in-plane field: 2.275e-07 1/K
Film correction, normal field: -4.55e-07 1/K
Lattice part of permittivity: -0.003681
Assumed relative lattice drift: 0.0001 1/K
Lattice effect on dn/dT, magnitude: 1.255e-07 1/K
Air n-1: 0.00027
Added slope if relative to air: 1.319e-06 1/K
Local-field disorder effect: 2.757e-08 1/K
verified
```
